# Weak-Inversion Channel Noise: From Thermal Noise to Shot Noise: a numerical check

```python
"""
Result under test: low-frequency noise of a weak-inversion MOS transistor,
    S = 2 e (I_F + I_R) = 2 e I coth(e V / 2 k T),
which is 4 k T g at V = 0 and 2 e I for e V >> k T.
I_F, I_R : currents of completed source-to-drain and drain-to-source transits
I = I_F - I_R : net current;  V : drain-source voltage;  v = e V / k T
S : one-sided spectrum;  g : conductance dI/dV at V = 0
The test bench is a master equation for many carriers hopping on three sites
between two contacts.  Its current noise follows from the generator alone;
no Poisson law for completed transits is put in.
Lattice energies are in units of k T, and lattice rates in units of the hop rate.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal

SITES = 3
SOURCE_ACTIVITY = 0.4   # contact occupation times exp(energy / kT)


def flat_energies(v):
    return np.zeros(SITES + 2)


def barrier_energies(v):
    # uneven barrier that is pulled down by the drain voltage
    return np.array([0.0, 1.0 - 0.02 * v, 1.6 - 0.06 * v, 0.7 - 0.15 * v, -v])


def build_chain(energies, v, cap=7):
    """Generator, stationary state and hop matrices of the open chain."""
    size = cap + 1
    remove_one = np.diag(np.arange(1.0, size), 1)   # rate proportional to number
    insert_one = np.eye(size, k=-1)                 # blocked only at the cap
    total = size ** SITES

    def on_site(operator, site):
        result = np.eye(1)
        for s in range(1, SITES + 1):
            result = np.kron(result, operator if s == site else np.eye(size))
        return result

    leave = [on_site(remove_one, s) for s in range(1, SITES + 1)]
    enter = [on_site(insert_one, s) for s in range(1, SITES + 1)]
    source_number = SOURCE_ACTIVITY * np.exp(-energies[0])
    drain_number = SOURCE_ACTIVITY * np.exp(-v - energies[-1])
    leave = [source_number * np.eye(total)] + leave + [drain_number * np.eye(total)]
    enter = [np.eye(total)] + enter + [np.eye(total)]
    forward, backward = [], []
    for b in range(SITES + 1):
        step = energies[b + 1] - energies[b]
        forward.append(np.exp(-step / 2) * enter[b + 1] @ leave[b])
        backward.append(np.exp(step / 2) * enter[b] @ leave[b + 1])
    gain = sum(forward) + sum(backward)
    generator = gain - np.diag(gain.sum(axis=0))
    system = generator.copy()
    system[-1] = 1.0
    rhs = np.zeros(total)
    rhs[-1] = 1.0
    state = np.linalg.solve(system, rhs)
    numbers = [float((on_site(np.diag(np.arange(size)), s) @ state).sum())
               for s in range(1, SITES + 1)]
    return dict(generator=generator, state=state, forward=forward,
                backward=backward, numbers=numbers,
                contacts=(source_number, drain_number))


def count_statistics(chain, bond, omega=0.0):
    """Mean rate, noise (variance rate at omega = 0) and sum of local hops."""
    p = chain["state"]
    jump = chain["forward"][bond] - chain["backward"][bond]
    hops = float(((chain["forward"][bond] + chain["backward"][bond]) @ p).sum())
    mean = float((jump @ p).sum())
    matrix = -chain["generator"] + np.outer(p, np.ones(p.size))
    if omega:
        matrix = matrix + 1j * omega * np.eye(p.size)
    response = np.linalg.solve(matrix, jump @ p - mean * p)
    noise = hops + 2 * float(np.real((jump @ response).sum()))
    return mean, noise, hops


def transit_rates(energies, v):
    """Derived formula: activity divided by the series sum of bond resistances."""
    resistance = np.exp((energies[1:] + energies[:-1]) / 2).sum()
    return SOURCE_ACTIVITY / resistance, SOURCE_ACTIVITY * np.exp(-v) / resistance


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# ---- mean and noise against the transit formulas, for flat and uneven barriers
# tolerance 2e-5: the site occupation is cut off at seven carriers
worst = 0.0
for profile in (flat_energies, barrier_energies):
    for v in (0.5, 2.0, 8.0):
        energies = profile(v)
        chain = build_chain(energies, v)
        F, R = transit_rates(energies, v)
        for bond in (0, 2, 3):
            mean, noise, _ = count_statistics(chain, bond)
            assert close(mean, F - R, 2e-5)
            assert close(noise, F + R, 2e-5)
            assert close(noise, mean / np.tanh(v / 2), 4e-5)
            worst = max(worst, abs(noise / (F + R) - 1))
        if v == 8.0:
            assert close(noise, mean, 1e-3)      # full shot noise

# ---- zero bias: noise against the numerical slope of the mean current
dv = 0.01
slope_ratio = []
for profile in (flat_energies, barrier_energies):
    currents = [count_statistics(build_chain(profile(x), x), 1)[0] for x in (dv, -dv)]
    slope = (currents[0] - currents[1]) / (2 * dv)
    zero_noise = count_statistics(build_chain(profile(0.0), 0.0), 1)[1]
    slope_ratio.append(zero_noise / (2 * slope))
    assert close(zero_noise, 2 * slope, 1e-4)    # S = 4 k T g

# ---- cumulant function at one counting field, from the tilted generator
v, chi = 1.0, 0.3
energies = barrier_energies(v)
chain = build_chain(energies, v)
tilted = (chain["generator"] + chain["forward"][1] * (np.exp(chi) - 1)
          + chain["backward"][1] * (np.exp(-chi) - 1))
cumulant_numeric = np.linalg.eigvals(tilted).real.max()
F, R = transit_rates(energies, v)
cumulant_formula = F * (np.exp(chi) - 1) + R * (np.exp(-chi) - 1)
assert close(cumulant_numeric, cumulant_formula, 1e-4)

# ---- stored charge: diffusion noise summed along a flat channel
chain = build_chain(flat_energies(1.0), 1.0)
stored = sum(chain["numbers"]) + sum(chain["contacts"]) / 2
noise = count_statistics(chain, 1)[1]
assert close(noise, 2 * stored / (SITES + 1) ** 2, 2e-5)

# ---- local hops are not the low-frequency noise; they return at high frequency
chain = build_chain(flat_energies(0.0), 0.0)
_, noise_low, local_hops = count_statistics(chain, 3)
slowest = 2 * (1 - np.cos(np.pi / (SITES + 1)))
noise_slow = count_statistics(chain, 3, 0.05 * slowest)[1]
noise_fast = count_statistics(chain, 3, 1000.0)[1]
assert close(noise_slow, noise_low, 0.01)
assert close(noise_fast, local_hops, 1e-4)
assert local_hops > 3 * noise_low

# ---- carriers that exclude each other break the law
blocked_mean, blocked_noise, _ = count_statistics(
    build_chain(flat_energies(12.0), 12.0, cap=1), 1)
exclusion_fano = blocked_noise / blocked_mean
assert exclusion_fano < 0.95

# ---- worked example: silicon n-channel transistor, rough typical parameters
e, k, hbar, m0 = const.e, const.k, const.hbar, const.m_e
T = 300.0
width, length, oxide = 10e-6, 1e-6, 4e-9         # m
mobility = 300e-4                                # m^2/(V s)
I_F = 1e-9                                       # A
doping, built_in = 3e23, 1.0                     # m^-3, V
VT = k * T / e
D = mobility * VT
n_source = I_F * length / (e * width * D)
g_zero = I_F / VT


def net_current(V):
    return I_F * (1 - np.exp(-V / VT))


def spectrum(V):
    return 2 * e * I_F * (1 + np.exp(-V / VT))


# one carrier started next to the source: chance to reach the drain first
sites = 40
walk = np.eye(sites) - 0.5 * np.eye(sites, k=1) - 0.5 * np.eye(sites, k=-1)
end = np.zeros(sites)
end[-1] = 0.5
reach = np.linalg.solve(walk, end)[0]
spacing = length / (sites + 1)
injection = D / spacing ** 2 * width * spacing * n_source
assert close(reach, 1 / (sites + 1), 1e-9)
assert close(injection * reach, I_F / e, 1e-9)

# slowest diffusion mode from finite differences
points = 200
h = length / (points + 1)
mode = eigvalsh_tridiagonal(np.full(points, 2 * D / h ** 2),
                            np.full(points - 1, -D / h ** 2),
                            select="i", select_range=(0, 0))[0]
assert close(mode, np.pi ** 2 * D / length ** 2, 1e-3)
f_diffusion = mode / (2 * np.pi)

# voltage at which noise exceeds 2 e I by one per cent
V_one_percent = VT * np.log(1 + 2 / 0.01)
assert close(spectrum(V_one_percent) / (2 * e * net_current(V_one_percent)), 1.01, 1e-9)

# thermal speed <|v_x|> for the light in-plane mass, from the Maxwell law
mass = 0.19 * m0
speed = np.sqrt(2 * k * T / (np.pi * mass))
unit = np.sqrt(k * T / mass)
speed_numeric = unit * 2 * quad(lambda x: x * np.exp(-x * x / 2), 0, 12)[0] / np.sqrt(2 * np.pi)
assert close(speed, speed_numeric, 1e-8)
free_path = 2 * D / speed
local_ratio = (e * width * n_source * speed / 2) / I_F

# sizes of neglected effects
C_ox = 3.9 * const.epsilon_0 / oxide
feedback = e * n_source / (VT * C_ox)
band_density = 2 * mass * k * T / (np.pi * hbar ** 2)   # two valleys, two spins
occupation = n_source / band_density
eps_si = 11.7 * const.epsilon_0
V_sat = 0.2
depletion_change = (np.sqrt(2 * eps_si * (built_in + V_sat) / (e * doping))
                    - np.sqrt(2 * eps_si * built_in / (e * doping)))
decay = np.sqrt(2 * 0.4 * m0 * 3.1 * e) / hbar          # 3.1 eV barrier, mass 0.4 m
carriers_zero = n_source * width * length
gate_loss = carriers_zero * k * T / const.h * np.exp(-2 * decay * oxide)
assert max(feedback, occupation, free_path / length, depletion_change / length) < 0.03
assert gate_loss < 1e-6 * I_F / e


# trap noise: spectrum of a two-state trap, then a sum over energy and depth
def trap_spectrum(filled, tau, omega):
    return 4 * filled * (1 - filled) * tau / (1 + (omega * tau) ** 2)


capture, emission, omega = 700.0, 300.0, 900.0
two_state = np.array([[-capture, emission], [capture, -emission]])
prob = np.array([emission, capture]) / (capture + emission)
start = np.array([0.0, prob[1]]) - prob[1] * prob
direct = 4 * np.linalg.solve(1j * omega * np.eye(2) - two_state, start)[1].real
assert close(direct, trap_spectrum(prob[1], 1 / (capture + emission), omega), 1e-9)

tau_0 = 1e-10                                    # s, assumed short time at the interface; capture in weak inversion is slower
energy = np.linspace(-25, 25, 1001)[:, None]     # units of kT
depth = np.linspace(0, 45, 1801)[None, :]        # units of the tunnelling length
filled = 1 / (1 + np.exp(energy))
tau = filled * tau_0 * np.exp(depth)
f_test = 10.0
summed = (trap_spectrum(filled, tau, 2 * np.pi * f_test).sum()
          * (energy[1, 0] - energy[0, 0]) * (depth[0, 1] - depth[0, 0]))
assert close(summed, 1 / f_test, 1e-3)

trap_density = 1e17 * 1e6 / e                    # 1e17 cm^-3 eV^-1 in m^-3 J^-1
tunnel_length = 1e-10                            # m
trap_step = e / (C_ox * width * length * VT)     # largest relative current step in a uniform channel
active_traps = trap_density * k * T * tunnel_length * width * length
I_sat = net_current(V_sat)
flicker_1Hz = (trap_step * I_sat) ** 2 * active_traps
corner = flicker_1Hz / spectrum(V_sat)
corner_depth = tunnel_length * np.log(1 / (2 * np.pi * corner * tau_0))
assert 0 < corner_depth < oxide
assert corner < 1e-3 * f_diffusion

window = 1e-6
transits = I_F / e * window

print(f"Lattice: worst relative error of noise formula = {worst:.1e}")
print(f"Lattice: S/(4kTg) at V=0, flat channel = {slope_ratio[0]:.5f}")
print(f"Lattice: S/(4kTg) at V=0, uneven barrier = {slope_ratio[1]:.5f}")
print(f"Lattice: cumulant function, numeric = {cumulant_numeric:.6f} hop rates")
print(f"Lattice: cumulant function, formula = {cumulant_formula:.6f} hop rates")
print(f"Lattice: local hops / low-frequency noise = {local_hops/noise_low:.3f}")
print(f"Lattice: noise at 0.05 slowest rate / zero-freq. = {noise_slow/noise_low:.4f}")
print(f"Lattice: S/(2eI) with site exclusion = {exclusion_fano:.3f}")
print(f"Temperature = {T:.0f} K, kT/e = {VT*1e3:.3f} mV")
print(f"Width = {width*1e6:.0f} um, length = {length*1e6:.0f} um, oxide = {oxide*1e9:.0f} nm")
print(f"Mobility = {mobility*1e4:.0f} cm2/Vs, D = {D*1e4:.3f} cm2/s")
print(f"Forward current I_F = {I_F*1e9:.3f} nA")
print(f"Source-end sheet density = {n_source*1e-4:.3e} cm^-2")
print(f"Carriers in channel, V=0 = {carriers_zero:.2f}")
print(f"Carriers in channel, saturation = {carriers_zero/2:.2f}")
print(f"Zero-bias conductance g = {g_zero*1e9:.2f} nS")
print(f"Thermal noise 4kTg = {4*k*T*g_zero:.4e} A^2/Hz")
for V in (0.0, 0.01, 0.025, 0.05, 0.1, 0.2):
    I = net_current(V)
    ratio = f"{spectrum(V)/(2*e*I):.4f}" if V > 0 else "infinite"
    print(f"V={V*1e3:.0f} mV: I={I*1e9:.4f} nA, S={spectrum(V):.4e} A^2/Hz, S/2eI={ratio}")
print(f"Root noise at V=0 = {np.sqrt(spectrum(0))*1e15:.2f} fA/sqrt(Hz)")
print(f"Root noise at 200 mV = {np.sqrt(spectrum(V_sat))*1e15:.2f} fA/sqrt(Hz)")
print(f"S(200 mV)/S(0) = {spectrum(V_sat)/spectrum(0):.4f}")
print(f"Voltage for S = 1.01 x 2eI = {V_one_percent*1e3:.1f} mV")
print(f"Forward transits in 1 us = {transits:.0f}, rms spread = {np.sqrt(transits):.1f}")
print(f"Slowest diffusion mode / 2 pi = {f_diffusion*1e-9:.3f} GHz")
print(f"Thermal speed <|v_x|>, light valleys = {speed*1e2:.3e} cm/s")
print(f"Mean free path 2D/speed, light valleys = {free_path*1e9:.1f} nm, over L = {free_path/length:.4f}")
print(f"Local one-way current at source / I_F, light valleys = {local_ratio:.1f}")
print(f"Oxide capacitance = {C_ox*1e2:.3f} uF/cm2")
print(f"Charge feedback e^2 n/(kT C_ox) = {feedback:.2e}")
print(f"Band occupation (degeneracy), all carriers in light valleys = {occupation:.2e}")
print(f"Doping = {doping*1e-6:.0e} cm^-3, built-in voltage = {built_in:.1f} V")
print(f"Drain depletion growth at 200 mV, bulk barrier = {depletion_change*1e9:.2f} nm")
print(f"Gate tunnelling, rough = {gate_loss:.1e} electrons/s")
print(f"One trap: largest relative current step, uniform channel = {trap_step:.2e}")
print(f"Trap density = {trap_density*e*1e-6:.0e} cm^-3 eV^-1, decay = {tunnel_length*1e9:.1f} nm")
print(f"Active traps kT*N*decay*W*L = {active_traps:.2f}")
print(f"Trap noise at 1 Hz, 200 mV, upper estimate for uniform channel = {flicker_1Hz:.2e} A^2/Hz")
print(f"Corner frequency of trap noise, upper estimate for uniform channel = {corner:.1f} Hz")
print(f"Trap depth at corner = {corner_depth*1e9:.2f} nm (tau_0 = {tau_0:.0e} s)")
print("ALL CHECKS PASSED")
```

It prints:

```
Lattice: worst relative error of noise formula = 1.3e-07
Lattice: S/(4kTg) at V=0, flat channel = 0.99998
Lattice: S/(4kTg) at V=0, uneven barrier = 0.99999
Lattice: cumulant function, numeric = 0.011569 hop rates
Lattice: cumulant function, formula = 0.011569 hop rates
Lattice: local hops / low-frequency noise = 4.000
Lattice: noise at 0.05 slowest rate / zero-freq. = 1.0045
Lattice: S/(2eI) with site exclusion = 0.835
Temperature = 300 K, kT/e = 25.852 mV
Width = 10 um, length = 1 um, oxide = 4 nm
Mobility = 300 cm2/Vs, D = 7.756 cm2/s
Forward current I_F = 1.000 nA
Source-end sheet density = 8.048e+07 cm^-2
Carriers in channel, V=0 = 8.05
Carriers in channel, saturation = 4.02
Zero-bias conductance g = 38.68 nS
Thermal noise 4kTg = 6.4087e-28 A^2/Hz
V=0 mV: I=0.0000 nA, S=6.4087e-28 A^2/Hz, S/2eI=infinite
V=10 mV: I=0.3208 nA, S=5.3808e-28 A^2/Hz, S/2eI=5.2347
V=25 mV: I=0.6198 nA, S=4.4227e-28 A^2/Hz, S/2eI=2.2269
V=50 mV: I=0.8554 nA, S=3.6676e-28 A^2/Hz, S/2eI=1.3380
V=100 mV: I=0.9791 nA, S=3.2713e-28 A^2/Hz, S/2eI=1.0427
V=200 mV: I=0.9996 nA, S=3.2058e-28 A^2/Hz, S/2eI=1.0009
Root noise at V=0 = 25.32 fA/sqrt(Hz)
Root noise at 200 mV = 17.90 fA/sqrt(Hz)
S(200 mV)/S(0) = 0.5002
Voltage for S = 1.01 x 2eI = 137.1 mV
Forward transits in 1 us = 6242, rms spread = 79.0
Slowest diffusion mode / 2 pi = 1.218 GHz
Thermal speed <|v_x|>, light valleys = 1.234e+07 cm/s
Mean free path 2D/speed, light valleys = 12.6 nm, over L = 0.0126
Local one-way current at source / I_F, light valleys = 79.6
Oxide capacitance = 0.863 uF/cm2
Charge feedback e^2 n/(kT C_ox) = 5.78e-04
Band occupation (degeneracy), all carriers in light valleys = 1.96e-05
Doping = 3e+17 cm^-3, built-in voltage = 1.0 V
Drain depletion growth at 200 mV, bulk barrier = 6.27 nm
Gate tunnelling, rough = 7.6e-07 electrons/s
One trap: largest relative current step, uniform channel = 7.18e-05
Trap density = 1e+17 cm^-3 eV^-1, decay = 0.1 nm
Active traps kT*N*decay*W*L = 2.59
Trap noise at 1 Hz, 200 mV, upper estimate for uniform channel = 1.33e-26 A^2/Hz
Corner frequency of trap noise, upper estimate for uniform channel = 41.5 Hz
Trap depth at corner = 1.75 nm (tau_0 = 1e-10 s)
ALL CHECKS PASSED
```
